\section*{Why silicon's transverse acoustic branches are flat: adiabatic bond charges}

\section*{Question}

In silicon the transverse acoustic (TA) frequencies along [100] and [111] rise from the zone centre with the slope of a stiff crystal, then bend over and stay almost level to the zone boundary. How can one crystal be stiff against slow shear and soft against short transverse waves, and why does a description by ion--ion springs then need distant neighbours?

\section{The mechanism}

Weber's adiabatic bond charge model puts a massless particle, the bond charge (BC), at the middle of each covalent bond. It stands for the electrons there, which follow the ions without delay. Suppose that the BCs are coupled stiffly to each other and tied weakly to their own bonds. In a long wave the BCs can follow the ions at little cost, and the stiff forces resist the strain. In a short wave, following would strain the stiff BC network. The BCs then leave their bonds instead, and the ions feel the weak ties. The stiff forces set the sound velocity; the weak ones cap the frequency wherever the ions can move without straining the stiff network. In the diamond lattice this is possible only for some wave vectors, as Section 3 shows.

Let $u$ collect the ion displacements and $b$ those of the BCs. The harmonic energy is
\[
E=\tfrac12u^{T}K_{uu}u+u^{T}K_{ub}b+\tfrac12b^{T}K_{bb}b .
\]
A massless particle feels no net force, so $K_{bu}u+K_{bb}b=0$. Inserting $b=-K_{bb}^{-1}K_{bu}u$ gives $E=\frac12u^{T}\Phi u$ with
\begin{equation}
\Phi=K_{uu}-K_{ub}K_{bb}^{-1}K_{bu}.
\label{schur}
\end{equation}
Every $K$ may be short-ranged, but the inverse of a short-ranged matrix generally is not. Density functional perturbation theory has the same structure: the electron density is the eliminated variable, and its response plays the part of $K_{bb}^{-1}$.

\section{The chain}

The midpoints of the bonds in a planar zigzag lie on a straight line. As a schematic picture, give each particle one displacement component: $u_n$ for the ions, $b_n$ for the BC between ions $n$ and $n+1$. Let
\[
E=\frac f2\sum_n\left[(b_n-u_n)^2+(b_n-u_{n+1})^2\right]+\frac g2\sum_n(b_{n+1}-b_n)^2 .
\]
For transverse motion this chain must be thought of as embedded in a crystal, since a free chain could be tilted at no cost. The equations of motion are
\begin{align*}
0&=f(2b_n-u_n-u_{n+1})+g(2b_n-b_{n+1}-b_{n-1}),\\
M\omega^2u_n&=f(2u_n-b_n-b_{n-1}).
\end{align*}
Insert $u_n=u\,e^{in\theta}$ and $b_n=b\,e^{i(n+1/2)\theta}$, and write $s=1-\cos\theta$:
\[
(f+gs)\,b=f\cos\tfrac\theta2\,u,\qquad M\omega^2u=2fu-2f\cos\tfrac\theta2\,b .
\]
With $2\cos^2(\theta/2)=2-s$, elimination of $b$ gives
\begin{equation}
M\omega^2=2f-\frac{f^2(2-s)}{f+gs}=\frac{f(f+2g)\,s}{f+gs}.
\label{chain}
\end{equation}
For small $\theta$, $s\simeq\theta^2/2$ and $M\omega^2\simeq(f+2g)\theta^2/2$, which grows with $g$. At $\theta=\pi$, $s=2$ and $M\omega^2=2f$ for any $g$: each BC sits between two ions moving oppositely and stands still. It is then at its midpoint, so locking the BCs to their midpoints, which gives $M\omega^2=fs+g\sin^2\theta$, changes nothing at $\theta=\pi$. Freeing them matters in between, where it removes the hump $g\sin^2\theta$ and keeps the branch below $2f$. For $g\gg f$ the bend comes where $gs\simeq f$, at $\theta\simeq\sqrt{2f/g}$, far inside the zone.

\subsection*{Force constants in real space}

Rewrite (\ref{chain}) as
\[
M\omega^2=\frac{f(f+2g)}g\left[1-\frac f{f+g-g\cos\theta}\right].
\]
The geometric series gives, for $0<\lambda<1$,
\[
\sum_{n=-\infty}^{\infty}\lambda^{|n|}e^{in\theta}=\frac{1-\lambda^2}{1+\lambda^2-2\lambda\cos\theta}.
\]
The denominators are proportional if $\lambda+1/\lambda=2(f+g)/g$, whose root below one is
\[
\lambda=1+\frac fg-\sqrt{\frac fg\left(2+\frac fg\right)} .
\]
Then $1+\lambda^2-2\lambda\cos\theta=(2\lambda/g)(f+g-g\cos\theta)$. Since $(1/\lambda-\lambda)^2=(1/\lambda+\lambda)^2-4$, we also have $g(1/\lambda-\lambda)/2=\sqrt{f(f+2g)}$. Hence
\[
\frac1{f+g-g\cos\theta}=\frac1{\sqrt{f(f+2g)}}\sum_n\lambda^{|n|}e^{in\theta},
\]
and the coefficient of $e^{in\theta}$ in $M\omega^2$ is the force constant
\begin{equation}
\Phi_n=-\frac fg\sqrt{f(f+2g)}\;\lambda^{|n|}\qquad(n\ne0).
\label{phi}
\end{equation}
It decays over $1/\ln(1/\lambda)$ spacings, about $\sqrt{g/2f}$ for $g\gg f$. In the opposite limit $g\to0$, $\lambda\to g/2f$: then $\Phi_1\to-f/2$, two springs in series, and all further constants vanish.

Translation invariance gives $M\omega^2=2\sum_{n\ge1}|\Phi_n|(1-\cos n\theta)$. At small $\theta$ each neighbour is weighted by $n^2$, so for $g\gg f$, when $\Phi_n$ decays slowly, distant ones dominate the sound stiffness. At $\theta=\pi$ even neighbours drop out and odd ones have equal weight. Long range is thus the real-space form of a steep start and a low top.

For $f=10$ and $g=100$ N/m, $\lambda=1.1-\sqrt{0.21}=0.642$ and the range is $2.25$ spacings. The first constants are $-2.94$, $-1.89$, $-1.21$ and $-0.78$ N/m. The sound stiffness is $(10+200)/2=105$ N/m, of which the first neighbour supplies $2.94/105=2.8\%$. At $\theta=\pi/4$, $M\omega^2$ is already $15.7$ of its final $20$ N/m; a nearest-neighbour chain with the same top has reached $2.9$ N/m.

\section{The diamond lattice}

Let $n_1=(1,1,1)$, $n_2=(1,-1,-1)$, $n_3=(-1,1,-1)$, $n_4=(-1,-1,1)$. From an ion of sublattice 1 the BCs lie at $(a/8)n_i$ and the next ions at $(a/4)n_i$; from sublattice 2 the directions are reversed. Let $e_i$ be the unit vector from an ion to its BC $i$, and $\delta_i$ the displacement of that BC relative to the ion. Take
\begin{equation}
\begin{split}
E={}&\frac k2\sum(e_i\cdot\delta_i)^2+\frac g2\sum_{i<j}(e_i\cdot\delta_j+e_j\cdot\delta_i)^2\\
&+\frac f2\sum_{\rm bonds}\left|b-\tfrac12(u+u')\right|^2 ,
\end{split}
\label{crystal}
\end{equation}
with the first two sums running over all ions. They are stretching and Keating bending; the last ties a BC to the midpoint of its ions $u,u'$. A rigid rotation costs nothing in any term. Weber's full model has Coulomb forces and pair potentials as well; here the midpoint spring replaces what holds a BC on its bond.

\subsection*{Sound does not depend on $f$}

Each BC site is an inversion centre, and inversion leaves a uniform strain unchanged. It reverses displacements measured from the uniformly strained positions, maps each BC sublattice onto itself and exchanges the ion sublattices. Apart from a common translation, the BCs therefore have no such displacement and the two ion sublattices have opposite ones. Every BC stays at its midpoint, and $f$ drops out.

Take the shear $u_x=\eta y$, $u_y=\eta x$, with strain matrix $\varepsilon$, and let sublattice 2 move by $w$ along $z$ relative to sublattice 1. The twofold axis along $z$ forbids other components. Then $\delta_i=\frac12[(a/4)\varepsilon n_i+w\hat z]$ at sublattice 1; at sublattice 2 both $e_i$ and $\delta_i$ change sign. Set $x=a\eta/2$.

\emph{Stretching.} Since $n_{ix}n_{iy}=n_{iz}$, $e_i\cdot\delta_i=n_{iz}(w+x)/(2\sqrt3)$. Eight ion--BC pairs per cell give $\frac k2\cdot8\cdot\frac1{12}(w+x)^2=\frac k3(w+x)^2$.

\emph{Bending.} The bracket is $[(a/2)\,n_i\cdot\varepsilon n_j+(n_{iz}+n_{jz})w]/(2\sqrt3)$. It vanishes except for the pairs $(1,4)$ and $(2,3)$, where it is $\pm(w-x)/\sqrt3$. Two pairs at two ions give $\frac g2\cdot4\cdot\frac13(w-x)^2=\frac{2g}3(w-x)^2$.

The minimum of $A(w+x)^2+B(w-x)^2$ over $w$ is $4ABx^2/(A+B)$. With $A=k/3$ and $B=2g/3$ this is $2kg\,a^2\eta^2/[3(k+2g)]$. It equals the cell volume $a^3/4$ times $\frac12C_{44}(2\eta)^2$, so
\begin{equation}
C_{44}=\frac{4kg}{3a(k+2g)},\qquad v^2=\frac{C_{44}}\rho,\quad\rho=\frac{8M}{a^3},
\label{c44}
\end{equation}
where $v$ is the TA velocity along $\Gamma$--X.

\subsection*{The cap}

Let $k,g\to\infty$, so that the stretching and bending terms must vanish. The matrix $m_{ij}=e_i\cdot\delta_j$ is then antisymmetric, and its columns sum to zero because $\sum_ie_i=0$. Six entries with three independent conditions leave three motions, the rotations. Each ion and its BCs form a rigid tetrahedron, and neighbouring tetrahedra share corners.

For a wave along $x$ put $\theta=qa/4$. Let the two tetrahedra of a cell have translations $U,D$ and rotation vectors $\Omega,\Omega'$, multiplied by $a/8$. The shared corner $i$, with $\sigma=n_{ix}$, requires
\[
U+\Omega\times n_i=e^{i\sigma\theta}(D-\Omega'\times n_i).
\]
Take half the difference of the two equations with equal $\sigma$. Their $y$ and $z$ components give $\Omega_x=-e^{\pm i\theta}\Omega'_x$ with both signs, so $\Omega_x=\Omega'_x=0$ for $0<\theta\le\pi/2$. With $p=\Omega'_y$ and $r=\Omega'_z$, the $x$ components are
\[
\Omega_y-\Omega_z=-e^{i\theta}(p-r),\qquad\Omega_y+\Omega_z=-e^{-i\theta}(p+r).
\]
Half the sums give
\[
U\pm\Omega\times\hat x=e^{\pm i\theta}(D\mp\Omega'\times\hat x).
\]
The $x$ components make $U_x=D_x=0$: the motion is transverse. Subtracting the two signs gives $\Omega\times\hat x=i\sin\theta\,D-\cos\theta\,\Omega'\times\hat x$. With $\Omega_y=-p\cos\theta+ir\sin\theta$ and $\Omega_z=ip\sin\theta-r\cos\theta$ this yields $D=(0,p,-r)$. Adding them gives
\[
U=(0,\;p\cos\theta-ir\sin\theta,\;ip\sin\theta-r\cos\theta).
\]
The cross terms in $|U|^2$ cancel, so $|U|^2=|D|^2=|p|^2+|r|^2\equiv R^2$. Two motions, $p$ and $r$, remain free.

Their energy lies in the midpoint springs. Averaging the two expressions for a corner, with phases referred to the BC, gives its departure from the midpoint as $\frac12W\times n_i$, where $W=e^{-i\sigma\theta/2}\Omega-e^{i\sigma\theta/2}\Omega'$. For $\sigma=1$,
\[
|W_y+W_z|=2|\cos\theta|\,|p+r|,\qquad|W_y-W_z|=2|p-r| .
\]
Using $|W\times n_i|^2=3|W|^2-|W\cdot n_i|^2$ and $W\cdot n_i=\pm(W_y+W_z)$,
\begin{align*}
|W\times n_i|^2&=\tfrac12|W_y+W_z|^2+\tfrac32|W_y-W_z|^2\\
&=2\cos^2\theta\,|p+r|^2+6|p-r|^2 .
\end{align*}
For $\sigma=-1$, $p+r$ and $p-r$ change places. The four corners add up to $8(3+\cos^2\theta)R^2$. The potential amplitude $\frac f2\cdot\frac14\cdot8(3+\cos^2\theta)R^2$ must equal the kinetic one, $\frac12M\omega^2(|U|^2+|D|^2)=M\omega^2R^2$:
\begin{equation}
M\omega^2=f\left(3+\cos^2\frac{qa}4\right).
\label{cap}
\end{equation}
This falls gently from $4f$ near $\Gamma$ to $3f$ at X. For finite $k$ and $g$ the same two motions are trial motions, so by the variational principle both TA branches lie at or below (\ref{cap}). Near $\Gamma$ the sound line is far below the cap; further out the cap takes over. If $f$ is not small, the cap lies too high to flatten the branch. If $f\to0$, the TA frequencies at fixed $q\neq0$ on this line go to zero and the lattice loses its stability.

The cap is not a property of the whole zone. It needs motions of the rigid tetrahedra that displace the ions. There are two on $\Gamma$--X and on $\Gamma$--L, only one on $\Gamma$--K, and none at W or at a wave vector such as $(0.6,0.3,0.1)\,2\pi/a$. Where none exists the lowest frequency keeps growing with $k$ and $g$; with the values of Section 5, freeing the BCs lowers it at W only from $8.4$ to $8.0$ THz.

\section{Why along zigzags}

The bending term of bonds $i$ and $j$ pushes BC $j$ along $e_i$. The part of this push transverse to bond $j$ is along $e_i+e_j/3$, of squared length $8/9$, in the plane of the two bonds. At the far end of bond $j$ the directions are reversed, and BC $j$ acts on the next bond $l$ through its component along $-(e_l+e_j/3)$. If $l$ is parallel to $i$, continuing the planar zigzag, the normalized projection has magnitude 1. If $l$ turns out of the plane, $(e_i+e_j/3)\cdot(e_l+e_j/3)=-4/9$ and the magnitude is $1/2$. Each step thus favours the planar zigzag. In the full lattice, with the values below, the response two bonds away has norm $2.44$ mm/N straight on and $1.38$ mm/N turned. The ratio is $1.8$ rather than 2. The estimate keeps only the transverse part of the direct route. With the other BCs held, BC $j$ has stiffness $K_t=f+8g/3$ across its bond and $K_l=f+2k+2g/3$ along it, so the whole direct route gives $(8/K_t+1/K_l)/(4/K_t-1/K_l)=2.2$. The longer routes, including those that go back and forth, lower this to $1.8$.

\section{Numbers at silicon's scale}

Take the round values $k=250$, $g=40$, $f=15$ N/m, $M=28$ u and $a=0.54$ nm. From (\ref{c44}),
\[
C_{44}=\frac{4\cdot250\cdot40}{3\cdot0.54\times10^{-9}\cdot330}\ \mathrm{Pa}=75\ \mathrm{GPa},
\]
and $v=5.63$ km/s. Extended to X, where $q=2\pi/a$, the sound line would reach $v/a=10.4$ THz. The cap there is $3f=45$ N/m, or $4.95$ THz. The dynamical matrix gives $4.13$ THz, below the cap as it must be, since $g$ is not infinitely larger than $f$.

Halfway to X the TA frequency is $3.62$ THz, so the outer half of the branch rises by $14\%$. With the BCs locked to their midpoints ($f\to\infty$) the sound velocity is the same, but the branch climbs from $4.95$ to $7.62$ THz, by $54\%$. At L, where (\ref{cap}) was not derived, freeing the BCs lowers the computed TA frequency from $5.39$ to $2.34$ THz.

The ion--ion force constants show the same change. With locked BCs each bending term contains one ion and two of its neighbours, so the forces end at second neighbours. With free BCs they reach further, but not in order of distance. The norms of the $3\times3$ blocks are $5.1$ N/m for third neighbours, $0.85$ for fourth and $4.3$ for fifth. The fifth neighbour, at $(1,3,3)a/4$, is three bonds along a planar zigzag. The third, at $(-1,3,1)a/4$, is also three bonds away, by two folded routes, and remains somewhat stronger. The next zigzag member, $(0,4,4)a/4$, has $2.1$ N/m, more than the nearer fourth neighbour and the listed folded neighbours at $1.22a$ and $1.30a$. The zigzag preference is therefore strong but does not outrank every folded neighbour.

These values show the flattening along $\Gamma$--X at silicon's scale; they are not fitted to measured frequencies (about $4.5$ THz at X and $3.4$ THz at L, so the model is some $30\%$ too soft at L) and do not derive $f$ from the electrons. The omitted Coulomb forces would also change the force constants at large distance. The complete values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
chain: f = 10 N/m, g = 100 N/m
chain: decay factor lambda = 0.6417
chain: range = 2.254 ion spacings
chain: Phi_0 = 16.4174 N/m
chain: Phi_1 = -2.9408 N/m
chain: Phi_2 = -1.8873 N/m
chain: Phi_3 = -1.2111 N/m
chain: Phi_4 = -0.7772 N/m
chain: Phi_5 = -0.4988 N/m
chain: Phi_6 = -0.3201 N/m
chain: M w^2/theta^2 at small theta = 105.0 N/m
chain: first-neighbour share = 0.0280
chain: M w^2 (N/m), and nearest-neighbour chain with the same top
  theta/pi = 0.125: 9.076, 0.761
  theta/pi = 0.250: 15.655, 2.929
  theta/pi = 0.500: 19.091, 10.000
  theta/pi = 0.750: 19.838, 17.071
  theta/pi = 1.000: 20.000, 20.000
crystal: k = 250, g = 40, f = 15 N/m
crystal: M = 28 u, a = 0.54 nm
crystal: C44 = 74.82 GPa
crystal: TA sound velocity on Gamma-X = 5.628 km/s
crystal: optical mode at Gamma = 440.0 N/m = 15.48 THz
TA on Gamma-X in THz: free BCs, sound line, cap, locked BCs
  qa/2pi = 0.10: 1.023, 1.042, 5.700, 1.040
  qa/2pi = 0.25: 2.334, 2.606, 5.612, 2.575
  qa/2pi = 0.50: 3.618, 5.211, 5.348, 4.952
  qa/2pi = 0.75: 4.053, 7.817, 5.071, 6.831
  qa/2pi = 1.00: 4.131, 10.422, 4.951, 7.623
TA at L, free BCs = 2.335 THz
TA at L, locked BCs = 5.390 THz
projection factor: straight 1.00, turned 0.50
BC response norm: straight 2.4388, turned 1.3793 mm/N
ion-ion force constant norm (N/m): free BCs, locked BCs
  (1, 1, 1) a/4, 0.433 a, zigzag: 119.4706, 117.8629
  (0, 2, 2) a/4, 0.707 a, zigzag: 13.5720, 10.0000
  (-1, 3, 1) a/4, 0.829 a, folded: 5.1275, 0.0000
  (0, 4, 0) a/4, 1.000 a, folded: 0.8526, 0.0000
  (1, 3, 3) a/4, 1.090 a, zigzag: 4.3403, 0.0000
  (2, 2, 4) a/4, 1.225 a, folded: 0.9791, 0.0000
  (5, 1, 1) a/4, 1.299 a, folded: 0.1830, 0.0000
  (-3, -3, -3) a/4, 1.299 a, folded: 1.0259, 0.0000
  (0, 4, 4) a/4, 1.414 a, zigzag: 2.0796, 0.0000
  (1, 5, 5) a/4, 1.785 a, zigzag: 0.7344, 0.0000
\end{verbatim}
